# Why photocurrent and photothermal spectra give different subgap densities

## The decision: which density enters the device model?

A transistor simulation of an oxide film needs a density of localized states in the gap and their occupation. Suppose that two absorption spectra of the same film are available. One, from photothermal deflection (PDS), is read as $5.9\times10^{18}$ filled states per cm³. The other, from the constant-photocurrent method (CPM), is read as $2.1\times10^{18}$ cm⁻³. Entering the first number places almost $4\times10^{18}$ cm⁻³ of additional filled states in the lower half of the gap. In the film treated below, those states do not exist.

PDS detects the heat left by absorbed light. CPM adjusts the photon flux $\Phi$ at each photon energy until the photocurrent has a fixed value, and takes $1/\Phi$ as proportional to absorption. The two agree if every absorbed photon has the same effect on the current. A transition from the valence band into an empty localized state breaks this condition: it absorbs light but puts no electron into the conduction band. How much current it sustains indirectly must be calculated, and the answer is not small in every film.

## The model and its three absorptions

Let the film contain $N$ identical centres per volume. Each holds zero or one electron; a second is excluded by repulsion. In the dark $m_0$ are filled; under light $m$ are. The thermal depth of the filled level below the conduction edge is $E_t$, and the gap is $E_g$. Absorption is weak and interference is neglected, so the flux is taken as uniform through the film. The total absorption coefficient is

$$\alpha=\alpha_n+\alpha_p+\alpha_b ,$$

for filled centre to conduction band, valence band to empty centre, and band to band.

**Spectral factor.** For light of electric amplitude $F$ and angular frequency $\omega$, the golden rule gives a rate proportional to $(eF/2)^2|x_{if}|^2$ times the density of final states. Absorbed power is $\hbar\omega$ times this rate, and intensity is proportional to $F^2$, so $\alpha\propto\omega|x_{if}|^2$. For a local potential, $[x,H]=i\hbar p/m_e$. Its matrix element gives $(E_f-E_i)\,|x_{if}|=\hbar|p_{if}|/m_e$, or $|p_{if}|=m_e\omega|x_{if}|$. Hence $\alpha\propto|p_{if}|^2/\omega$. With one constant momentum element for all pairs and a constant refractive index,

$$\alpha=\frac{A}{h\nu}\times(\text{joint density of initial and final states}).$$

**Spin factor.** Light conserves spin here. An electron on a filled centre can reach band states of its own spin: one channel. An empty centre can accept a valence electron of either spin: two channels. Band-to-band absorption also has two. Let the band densities per spin be $D_c\sqrt E$ and $D_v\sqrt E$, with $E$ measured into each band. Then

$$\alpha_n=\frac{A m D_c}{h\nu}\int L_n(\varepsilon)\sqrt{h\nu-\varepsilon}\,d\varepsilon,$$

$$\alpha_p=\frac{2A(N-m)D_v}{h\nu}\int L_p(\varepsilon)\sqrt{h\nu-\varepsilon}\,d\varepsilon,$$

where the integrals run over $\varepsilon<h\nu$ and the $L$ are normalized distributions of optical thresholds. For $h\nu>E_g$, put $u=h\nu-E_g$. Since $\int_0^u\sqrt{t(u-t)}\,dt$ is the area of a half disc of radius $u/2$,

$$\alpha_b=\frac{2AD_cD_v}{h\nu}\,\frac{\pi}{8}(h\nu-E_g)^2 .$$

**Thresholds.** Let one vibration of energy $\hbar\omega_0$ and dimensionless coordinate $Q$ shift its equilibrium by $Q_0$ when the charge of the centre changes. The energy difference at fixed $Q$ is

$$E_t+\tfrac12\hbar\omega_0\left[(Q-Q_0)^2-Q^2\right]=E_t+\lambda-\hbar\omega_0Q_0Q,$$

with $\lambda=\tfrac12\hbar\omega_0Q_0^2$. Thermally, $\langle Q\rangle=0$ and $\langle Q^2\rangle=\tfrac12\coth(\hbar\omega_0/2kT)$. The mean threshold is therefore $E_t+\lambda$, and the variance is

$$s^2=\lambda\hbar\omega_0\coth\frac{\hbar\omega_0}{2kT}.$$

The reverse change of charge costs the same $\lambda$, so the valence-band transition has mean threshold $E_g-E_t+\lambda$. I take $L_n$ and $L_p$ as Gaussians with these moments. The broadening is vibrational, so all centres share one thermal depth and one occupation.

## What heat counts

Let $G_n,G_p,G_b=\Phi\alpha_n,\Phi\alpha_p,\Phi\alpha_b$ be the generation rates. In steady state the net electron capture rate is $R_n=G_n+G_b$, and the hole capture rate is $R_p=G_p+G_b$. Without luminescence, optical events and subsequent captures release

$$\begin{aligned}H={}&G_n(h\nu-E_t)+G_p(h\nu-E_g+E_t)+G_b(h\nu-E_g)\\&+R_nE_t+R_p(E_g-E_t).\end{aligned}$$

Inserting $R_n$ and $R_p$, the terms in $E_t$ and $E_g$ cancel separately for each transition:

$$H=h\nu\,(G_n+G_p+G_b).$$

PDS thus gives $\alpha_n$, $\alpha_p$ and $\alpha_b$ equal weight. The path taken by the carriers affects when the heat appears, but not its steady amount.

## What current counts

**Thermal emission.** Let $n_0$ be the dark electron density, $n=n_0+\delta n$ the density under light, and $c_n$ the capture coefficient of an empty centre. Write the emission rate per filled centre as $c_nn_1$. Dark balance requires

$$c_nn_1m_0=c_nn_0(N-m_0).$$

A filled centre has two spin states, so $m_0/(N-m_0)=2e^{(E_F-E_c+E_t)/kT}$, where $E_F$ is the Fermi level and $E_c$ the conduction edge. For a nondegenerate band, $n_0=N_ce^{-(E_c-E_F)/kT}$, with $N_c$ its effective density. Therefore

$$n_1=n_0\frac{N-m_0}{m_0}=\frac{N_c}{2}e^{-E_t/kT}.$$

**Balances under light.** Let $p$ be the free-hole density and $c_p$ the hole-capture coefficient of a filled centre. Thermal generation of holes is neglected in this wide gap. Then

$$G_n+G_b+c_nn_1m=c_nn(N-m),$$

$$G_p+G_b=c_ppm.$$

$G_p$ is absent from the electron balance. It can act through the occupation $m$, which neutrality controls. Let shallow hole traps hold $\theta p$ holes, exchange them rapidly with the valence band, and capture no electrons directly. With $\delta m=m-m_0$,

$$\delta n+\delta m=(1+\theta)p .$$

Subtract the dark balance from the first balance under light:

$$\begin{aligned}G_n+G_b+c_nn_1\delta m
&=c_n\left[(n_0+\delta n)(N-m_0-\delta m)-n_0(N-m_0)\right]\\
&=c_n(N-m_0)\delta n-c_nn\,\delta m .\end{aligned}$$

Move the last term to the left, substitute $\delta m=(1+\theta)p-\delta n$, and collect $\delta n$ on the right:

$$G_n+G_b+c_n(n_1+n)(1+\theta)p=S\,\delta n,$$

$$S=c_n(N-m_0+n_1+n).$$

The hole balance gives $p=(G_p+G_b)/(c_pm)$. When stored charge is small compared with $m_0$, replace $m$ by $m_0$ here:

$$S\,\delta n=G_n+G_b+\eta(G_p+G_b),\qquad
\eta=\frac{(1+\theta)c_n(n_1+n)}{c_pm_0}.$$

This is the electron contribution of a valence-band transition. The hole it leaves behind is balanced by extra charge on the centres. Those extra electrons can be emitted, and the reduced number of empty centres slows capture from the conduction band. Both effects are small when the hole storage time $(1+\theta)/(c_pm_0)$ is short compared with $1/[c_n(n_1+n)]$, which is 100 s in the film treated below. Otherwise they are not; $\eta$ is the ratio of these two times, not a probability, and may exceed one.

**Hole current.** If holes have mobility $b$ times that of electrons, the photocurrent measures $q=\delta n+bp$. Adding $Sbp$ to both sides of the balance gives

$$Sq=G_n+G_b+w(G_p+G_b),\qquad w=\eta+\frac{bS}{c_pm_0}.$$

At fixed $q$, and with $n$ nearly fixed, $S$ and $w$ are nearly constant across the spectrum. Dividing by $\Phi$ yields

$$\frac{Sq}{\Phi}=\alpha_n+w\alpha_p+(1+w)\alpha_b .$$

A CPM spectrum has no absolute scale. Matching it to PDS at a reference energy multiplies the right side by a constant $K$. If $\alpha_b$ dominates at the reference, $K\simeq1/(1+w)$ and

$$\alpha_{\rm CPM}\simeq\frac{\alpha_n+w\alpha_p}{1+w}+\alpha_b .$$

For $w\ll1$, CPM sees filled centres and nearly misses empty ones. For $w\gg1$ the roles reverse: a valence-band transition sustains more current than the release of an electron from a centre, either through stored charge ($\eta$) or through the motion of the hole itself. CPM then shows $\alpha_p$ and suppresses $\alpha_n$.

## How missing current becomes a false density

Suppose that the extraction assigns all subgap light to filled states at optical depth $\varepsilon$, with density $g(\varepsilon)$:

$$\frac{h\nu\,\alpha}{A}=D_c\int g(\varepsilon)\sqrt{h\nu-\varepsilon}\,d\varepsilon .$$

The real $\alpha_n$ gives $g=mL_n$, as it should. But the expression for $\alpha_p$ has the same form if one writes $2D_v=\kappa D_c$. Since $D\propto(\text{band mass})^{3/2}$, with $m_c$ and $m_v$ the density-of-states masses,

$$\kappa=2\left(\frac{m_v}{m_c}\right)^{3/2}.$$

The PDS reading is therefore

$$g_{\rm PDS}=mL_n+\kappa(N-m)L_p .$$

Its second term is a false filled band centred at depth $E_g-E_t+\lambda$. The physical states are empty and lie at thermal depth $E_t$. In CPM this band is multiplied by the factor $Kw$. For $w\ll1$ and $K\simeq1$, the integrated densities can be combined:

$$N\simeq N_{\rm CPM}+\frac{N_{\rm PDS}-N_{\rm CPM}}{\kappa}.$$

When some centres are empty and $\kappa\ne1$, neither integrated density equals $N$: CPM gives approximately $m$, while PDS gives $m+\kappa(N-m)$.

## Weighing the terms in an amorphous TiO₂ film

Take a 300 nm film at 300 K with $E_g=3.3$ eV, $E_t=1.0$ eV, $\lambda=0.20$ eV and $\hbar\omega_0=0.050$ eV. There are $5\times10^{18}$ centres per cm³, of which $2\times10^{18}$ are filled. The band masses are $m_c=4$ and $m_v=3$ electron masses. I choose $A=10^{-39}$ cm⁵ eV² and $c_n=c_p=10^{-11}$ cm³/s. The hole traps have density $10^{19}$ cm⁻³ and depth 0.35 eV. The held photocurrent corresponds to $q=10^9$ cm⁻³, and $b=0.01$.

The thresholds are $1.0+0.2=1.2$ eV and $3.3-1.0+0.2=2.5$ eV, each with standard deviation 0.116 eV. Thermal emission is weak: $n_1=1.6\times10^3$ cm⁻³, far below $n\simeq10^9$ cm⁻³. For sparsely filled hole traps in equilibrium with the valence band, $\theta$ is the trap density divided by the effective density of the valence band, $1.3\times10^{20}$ cm⁻³, times $e^{0.35\,\mathrm{eV}/kT}$; any degeneracy factor is included in the trap depth. With the resulting $\theta=5.8\times10^4$,

$$\eta\simeq\frac{5.8\times10^4\times10^9}{2\times10^{18}}=2.9\times10^{-5}.$$

The hole-current weight is larger:

$$\frac{bS}{c_pm_0}\simeq0.01\times\frac{3\times10^{18}}{2\times10^{18}}=0.015 .$$

Thus $w=0.015$, almost all of it from mobile holes rather than from electrons.

The spectra, matched at 3.45 eV, contain these values in cm⁻¹:

| $h\nu$ (eV) | $\alpha_n$ | $\alpha_p$ | PDS | CPM |
|---|---:|---:|---:|---:|
| 2.0 | 24.3 | 0.0 | 24.3 | 24.2 |
| 2.4 | 24.8 | 2.0 | 26.8 | 24.8 |
| 2.8 | 24.6 | 20.3 | 44.9 | 24.8 |

Matching at 3.45 eV gives $K=0.997$. This is closer to one than $1/(1+w)=0.985$, because $\alpha_p$ still supplies 1.2% of the PDS signal at the reference and is nearly absent from CPM. At 2.8 eV, CPM therefore reads $0.997(24.6+0.015\times20.3)=24.8$ cm⁻¹. PDS reads 1.81 times as much. The 2.4 eV row lies on the tail of the valence-band threshold, where the Gaussian is less accurate: the full phonon line gives $\alpha_p=1.6$ cm⁻¹ there instead of 2.0. The flatness of $\alpha_n$ has a simple origin: without broadening it varies as $\sqrt{h\nu-1.2}/h\nu$, whose logarithmic derivative vanishes at $h\nu=2.4$ eV.

Numerical solution of the nonlinear balances at fixed $q$, from 0.7 to 2.9 eV, differs from the weighted formula by at most 0.004% of the formula value. To test the cause, $\alpha_p$ was removed with the other parameters held fixed. At 1.3, 2.0, 2.6 and 2.9 eV, the spectra then differed by at most 1.5% relative to PDS. That remainder comes from the factor $1+w$ at the reference.

The small-storage assumption can also be checked at 2.8 eV. The flux is $1.20\times10^{15}$ cm⁻² s⁻¹, so $G_p=2.4\times10^{16}$ cm⁻³ s⁻¹. Dividing by $c_pm_0=2\times10^7$ s⁻¹ gives $p=1.2\times10^9$ cm⁻³. The traps hold about $7\times10^{13}$ cm⁻³, small compared with both $m_0$ and the trap density.

For the extraction, $\kappa=2(3/4)^{3/2}=1.30$. The predicted false band is $1.30\times3\times10^{18}=3.9\times10^{18}$ cm⁻³. A non-negative least-squares inversion of the PDS spectrum, given neither $\kappa$ nor the occupation, finds $2.00\times10^{18}$ cm⁻³ in the filled band and $3.90\times10^{18}$ cm⁻³ in a band at 2.50 eV. The same inversion of CPM finds $1.99\times10^{18}$ and $0.06\times10^{18}$ cm⁻³. The totals differ by a factor 2.87. Combining them gives

$$N\simeq\left[2.05+\frac{5.90-2.05}{1.30}\right]10^{18}\ \mathrm{cm^{-3}}
=5.0\times10^{18}\ \mathrm{cm^{-3}},$$

the density put into the model. These spectra are free of noise, and the inversion is given the exact $A$ and $D_c$. With 2% random noise on each of 177 points between 0.7 and 2.9 eV, and energy bins of 0.05 eV in the inversion, the density of the false band scatters by roughly 8% and is on average roughly 5% too high. With half as many points, these figures rise to about 10% and 7%. They depend on the bin width: with 177 points the scatter runs from about 6% for 0.1 eV bins to 12% for 0.025 eV bins.

## When empty states do show in the photocurrent

Set $b=0$ and consider a small signal, $n\simeq n_0$. With $f=m_0/N$, dark balance gives $n_0=n_1f/(1-f)$, so $n_1+n_0=n_1/(1-f)$. Putting $\eta=1$ and solving for the depth gives

$$E_t^*=kT\ln\frac{(N_c/2)(1+\theta)c_n}{(1-f)m_0c_p}.$$

With $N$, $f$, $\theta$ and the capture coefficients held at their earlier values, $E_t^*=0.40$ eV. Separate nonlinear solutions for the two transitions give $\eta=0.019$ at depth 0.50 eV, 1.0 at 0.398 eV and 44 at 0.30 eV. The steep change follows from the exponential in $n_1$.

This limit is not a universal boundary between deep and shallow states. Keeping $f=0.4$ while reducing $E_t$ also raises the Fermi level and the dark current. A shallow, nearly empty level in a film whose Fermi level is fixed by other centres requires a balance with both kinds of centre.

## Comparison with real films

A gap slightly above 3 eV and reduced-titanium states at an optical depth of roughly 1 eV below the conduction band are reasonable for amorphous TiO₂. The division of that depth into $E_t$ and $\lambda$ is a model choice, and these states are polaronic, so $\lambda$ may be well above 0.20 eV. With $E_t+\lambda$ held at 1.2 eV, the valence-band threshold is $E_g-1.2\ \mathrm{eV}+2\lambda$. For $\lambda=0.4$ eV it lies at 2.9 eV, and the combination formula returns only $3.5\times10^{18}$ cm⁻³. For $\lambda=0.6$ eV it reaches the gap: the two spectra agree to about 1% at 2.8 eV, and the empty centres are not seen. For $\lambda=0.8$ eV, $E_t=0.4$ eV and $\eta\simeq0.9$, and PDS exceeds CPM by a factor 1.9 through $K$ alone, with no false band. Centre density and filling vary strongly with oxygen deficiency. The capture coefficients, transition strength and hole-trap parameters are model choices, not material constants. The choice $c_n=c_p$ matters because $w$ is proportional to $c_n/c_p$. If empty centres are positively charged and attract electrons, $c_n$ can be much larger than $c_p$. At $c_n=67c_p$, with the other parameters unchanged, $w$ reaches one and the CPM total rises to $3.0\times10^{18}$ cm⁻³, which is no longer the filled density. One assumption that directly affects the extracted density is the common momentum element. If its square were twice as large for valence-band transitions, $\kappa$ and the false band would double, to $7.8\times10^{18}$ cm⁻³. A dependence on energy matters too: if the squared element fell with energy $E$ into either band as $1/(1+E/4\,\mathrm{eV})$, the same extraction would return $N\simeq3.9\times10^{18}$ cm⁻³ instead of $5.0\times10^{18}$. The refractive index also enters, since $\alpha$ is inversely proportional to it at fixed internal field. If it rose from 2.37 at 2.0 eV to 2.52 at 2.9 eV and the extraction ignored this, using the $A$ that belongs to the index 2.37, the false band would be read as $3.4\times10^{18}$ cm⁻³ and $N$ as $4.6\times10^{18}$ cm⁻³. A real spread of centre energies would also make occupation vary across the band, which this model omits.

Other effects can be weighed with rough inputs:

- An exponential band tail of 1000 cm⁻¹ at the gap and slope energy 0.06 eV contributes 0.24 cm⁻¹ at 2.8 eV, against 20.3 cm⁻¹ from $\alpha_p$. The inversion weighs it more heavily than this comparison suggests, because a steep rise near 2.9 eV requires a large density at the edge of the range. Left in both spectra and counted as a band-to-band process, this tail adds about $0.6\times10^{18}$ cm⁻³ to each total and raises $N$ to $5.6\times10^{18}$ cm⁻³. The tail is sensitive to disorder: with a slope energy of 0.10 eV it contributes 6.7 cm⁻¹ at 2.8 eV and adds about $7\times10^{18}$ cm⁻³ to each total. In both cases it must be subtracted from both spectra before densities are extracted.
- Surface centres at $10^{12}$ cm⁻² are equivalent to $3.3\times10^{16}$ cm⁻³ in this film, or 0.7% of $N$. Their share grows as the film is thinned.
- At 3.45 eV the mean flux is about 4% below the entering flux. If PDS is corrected for this and CPM is not, the matched subgap CPM scale rises by a similar fraction. If neither is corrected, both signals follow the absorbed light and the effect cancels in the matching.
- Interference changes the mean light intensity in the film. For a refractive index of 2.4 on glass, it ranges from about 0.73 to 1.07 of the incident value between 2.0 and 3.45 eV. PDS and CPM share this factor at each photon energy, but it must be removed before densities are extracted.
- Holes are stored for 2.9 ms. At a chopping frequency of 10 Hz this gives $2\pi f_{\rm chop}\tau=0.18$. If exchange with the traps is very fast, the delayed part of the heat loses about 1.6% of its amplitude; if the traps capture holes with a coefficient of $10^{-11}$ cm³/s, it loses about 2.3%. Much deeper or denser traps could store holes for longer than a chopping period, and the steady-state heat argument would then fail for a chopped measurement.
- At 0.01 MV/cm, field lowering of a Coulomb barrier with relative permittivity 6 multiplies emission by 3.3 along the field, and by about 1.7 averaged over directions. Since $n_1\ll n$, this leaves $\eta$ almost unchanged.
- At 400 K, $\eta$ falls to $7\times10^{-7}$ for the same filling and held signal, because the traps store fewer holes.

The device model for this film should therefore contain $2\times10^{18}$ filled and $3\times10^{18}$ empty centres per cm³ at the same thermal depth, with no additional filled band in the lower half of the gap. That assignment depends on $w\ll1$, on a credible $\kappa$, on a known transition strength $A$, on a subtracted band tail, and on a relaxation energy small enough to place the valence-band threshold inside the measured range. A difference between PDS and CPM does not by itself establish any of these. The remaining values are in the numerical output.

## Computed results

```
temperature 300 K; gap 3.30 eV; centre depth 1.00 eV
relaxation 0.20 eV; phonon 0.050 eV
centres 5.00e+18 cm-3; filled 2.00e+18; empty 3.00e+18 cm-3
band masses: conduction 4.0, valence 3.0 m_e
transition strength 1.0e-39 cm5 eV2
capture coefficients cn 1.0e-11, cp 1.0e-11 cm3/s
hole traps 1.0e+19 cm-3, depth 0.35 eV
film 300 nm; mobility ratio 0.010
optical thresholds: filled 1.20, empty 2.50 eV
line standard deviation 0.1157 eV; skewness 0.323
spin channels n, p, b: 1, 2, 2
n1 1.594e+03 cm-3; dark electrons 1.062e+03 cm-3
held electron-equivalent density 1.00e+09 cm-3
trapped/free hole ratio theta 5.814e+04
eta 2.907e-05; hole-current weight 0.0150; w 0.0150
kappa 1.2990; CPM scale from formula 0.9970
hv(eV)  an(cm-1)  ap(cm-1)  PDS(cm-1)  CPM(cm-1)  flux(cm-2 s-1)
1.30 11.861 0.000 11.861 11.825 2.529e+15
1.60 21.292 0.000 21.292 21.228 1.409e+15
2.00 24.307 0.000 24.307 24.234 1.234e+15
2.40 24.845 1.967 26.812 24.800 1.206e+15
2.60 24.780 11.556 36.336 24.879 1.202e+15
2.80 24.603 20.300 44.903 24.834 1.204e+15
2.90 24.488 22.891 47.378 24.758 1.208e+15
3.45 23.687 29.944 2523.858 2523.858 1.185e+13
PDS/CPM ratio at 2.8 eV 1.808
largest CPM formula error 0.0039 %
largest mismatch with ap removed 1.47 %
PDS extraction: filled band 2.000e+18 cm-3
PDS extraction: false band 3.896e+18 cm-3
predicted false band 3.897e+18 cm-3
false band mean depth 2.500 eV
CPM extraction: filled band 1.994e+18 cm-3
CPM extraction: false band 5.854e+16 cm-3
totals: PDS 5.896e+18, CPM 2.053e+18 cm-3
total ratio PDS/CPM 2.873
recovered centre density 5.011e+18 cm-3
centre depth 0.500 eV: solved eta 0.01933
centre depth 0.398 eV: solved eta 1
centre depth 0.300 eV: solved eta 44.38
eta at 400 K for the deep centre 6.819e-07
current 4.81 pA (0.1 cm2/Vs, 0.01 MV/cm, 1 cm wide)
Poole-Frenkel lowering 0.0310 eV (rel. permittivity 6); emission factor 3.32
hole storage 2.91 ms; phase 2*pi*f*t at 10 Hz 0.183
Urbach tail at 2.8 eV 0.240 cm-1 (1000 cm-1 at gap, 0.06 eV)
1e12 cm-2 surface centres act as 3.33e+16 cm-3
non-uniform absorption at 3.45 eV, alpha*d/2: 3.79 %
used share of six d states per Ti 0.468 (3.8 g/cm3)
```
